# Spin-dependent charge imbalance of a biased two-site Hubbard dimer

Two electrons occupy two sites with one orbital each. The Hamiltonian is

\[
H=-t\sum_\sigma\left(c_{1\sigma}^\dagger c_{2\sigma}+c_{2\sigma}^\dagger c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow}+\frac{\Delta}{2}(n_1-n_2),
\]

with \(t>0\), \(U>0\) and \(|\Delta|<U\). The bias \(\Delta\) is the full difference between the site energies, and site 2 is the lower one for \(\Delta>0\). The charge imbalance is \(\delta n=\langle n_2-n_1\rangle\) in the lowest singlet, so \(\delta n/2\) electrons have moved from site 1 to site 2.

### (a) Which two-electron states does hopping connect? Give the matrix elements with their signs.

**Answer.** Choose the singlet states

\[
|s\rangle=\tfrac{1}{\sqrt2}\left(c_{1\uparrow}^\dagger c_{2\downarrow}^\dagger-c_{1\downarrow}^\dagger c_{2\uparrow}^\dagger\right)|0\rangle,\qquad
|D_i\rangle=c_{i\uparrow}^\dagger c_{i\downarrow}^\dagger|0\rangle .
\]

In \(|s\rangle\) each site holds one electron, so its diagonal energy is 0. In \(|D_1\rangle\) the bias term gives \(2\times\Delta/2\), hence the energy \(U+\Delta\). In \(|D_2\rangle\) it is \(U-\Delta\).

Let \(T=\sum_\sigma(c_{1\sigma}^\dagger c_{2\sigma}+c_{2\sigma}^\dagger c_{1\sigma})\). Each term of \(T\) replaces one creation operator by that of the other site, in the same position of the product. Therefore

\[
T\,c_{1\uparrow}^\dagger c_{2\downarrow}^\dagger|0\rangle=|D_1\rangle+|D_2\rangle,
\]
\[
T\,c_{1\downarrow}^\dagger c_{2\uparrow}^\dagger|0\rangle=\left(c_{1\downarrow}^\dagger c_{1\uparrow}^\dagger+c_{2\downarrow}^\dagger c_{2\uparrow}^\dagger\right)|0\rangle=-|D_1\rangle-|D_2\rangle .
\]

The minus sign in \(|s\rangle\) makes the two contributions add:

\[
T|s\rangle=\sqrt2\,(|D_1\rangle+|D_2\rangle),\qquad \langle D_i|H|s\rangle=-\sqrt2\,t .
\]

In the triplet with \(S_z=0\), which has a plus sign, they cancel. In the triplets with parallel spins, hopping would put two equal spins into one orbital, which gives zero. All three triplets thus have energy 0 and one electron on each site, so their imbalance vanishes in this model.

### (b) Find \(\delta n\) to leading order in \(t\), and state when the result holds.

**Answer.** To first order in \(t\) the singlet is \(|s\rangle+a_1|D_1\rangle+a_2|D_2\rangle\). Each amplitude is minus the matrix element divided by the energy cost:

\[
a_1=\frac{\sqrt2\,t}{U+\Delta},\qquad a_2=\frac{\sqrt2\,t}{U-\Delta}.
\]

The operator \(n_2-n_1\) equals \(+2\) in \(|D_2\rangle\), \(-2\) in \(|D_1\rangle\) and 0 in \(|s\rangle\). Normalization changes the result only from order \(t^4\), so

\[
\delta n\simeq2(a_2^2-a_1^2)=4t^2\,\frac{(U+\Delta)^2-(U-\Delta)^2}{(U^2-\Delta^2)^2}.
\]

The numerator of the fraction is \(4U\Delta\). Hence

\[
\boxed{\;\delta n\simeq\frac{16\,t^2U\Delta}{(U^2-\Delta^2)^2}\;}
\]

The smaller energy cost must greatly exceed the coupling: \(\sqrt2\,t\ll U-|\Delta|\). If the site energies were written as \(\pm\Delta\), then \(\Delta\) would have to be replaced by \(2\Delta\).

For \(|\Delta|\ll U\) the response is linear, \(\delta n\simeq16t^2\Delta/U^3\). At \(\Delta=0\) the virtual hops to the two sites have equal weight and no imbalance remains.

### (c) Relate \(\delta n\) to the singlet–triplet splitting, and write the electric dipole in terms of the two spins.

**Answer.** Second-order perturbation theory lowers the singlet by

\[
J=\frac{2t^2}{U+\Delta}+\frac{2t^2}{U-\Delta}=\frac{4t^2U}{U^2-\Delta^2},
\]

while the triplets stay at zero. Since \(\partial H/\partial\Delta=(n_1-n_2)/2\), the Hellmann–Feynman theorem gives \(\partial E/\partial\Delta=-\delta n/2\). With \(E=-J\),

\[
\delta n=2\,\frac{\partial J}{\partial\Delta}=2\cdot\frac{4t^2U\cdot2\Delta}{(U^2-\Delta^2)^2},
\]

which reproduces (b) by way of the energy. The bias makes one of the two exchange paths cheaper, and charge accumulates on the site where that path has its doubly occupied state.

The operator \(n_2-n_1\) conserves total spin, so it does not connect singlet and triplets. Label the four lowest states by two effective spins \(\tfrac12\). Then \(\mathbf S_1\cdot\mathbf S_2\) is \(-\tfrac34\) in the singlet and \(\tfrac14\) in the triplets, and the imbalance within these states is

\[
(n_2-n_1)_{\rm low}=\delta n\left(\tfrac14-\mathbf S_1\cdot\mathbf S_2\right).
\]

Place the sites at \(x=-d/2\) and \(x=+d/2\). For electrons of charge \(-e\), the dipole relative to one electron per site is

\[
p=-\frac{e\,d}{2}\,\delta n\left(\tfrac14-\mathbf S_1\cdot\mathbf S_2\right).
\]

It points from site 2 to site 1 for \(\Delta>0\). This is the electronic counterpart of exchange striction: the dipole follows the spin correlation although the sites do not move.

### (d) Solve the singlet problem at any \(t\). Does the leading formula over- or underestimate \(\delta n\), and by how much?

**Answer.** Take \(\Delta>0\); exchanging the sites covers the other sign. For the unnormalized state \(|s\rangle+a_1|D_1\rangle+a_2|D_2\rangle\), the eigenvalue equations are

\[
-\sqrt2\,t(a_1+a_2)=E,\qquad -\sqrt2\,t+(U\pm\Delta)a_{1,2}=E\,a_{1,2}.
\]

With \(W=U-E\) they give

\[
a_{1,2}=\frac{\sqrt2\,t}{W\pm\Delta},\qquad E=-\frac{4t^2W}{W^2-\Delta^2}.
\]

The coupling pushes the lowest level below both 0 and \(U-\Delta\), so \(W>U\). Now the norm must be kept:

\[
\delta n=\frac{2(a_2^2-a_1^2)}{1+a_1^2+a_2^2},\qquad a_2^2-a_1^2=\frac{8t^2W\Delta}{(W^2-\Delta^2)^2},\qquad a_1^2+a_2^2=\frac{4t^2(W^2+\Delta^2)}{(W^2-\Delta^2)^2}.
\]

Multiplying numerator and denominator by \((W^2-\Delta^2)^2\),

\[
\delta n=\frac{16t^2W\Delta}{(W^2-\Delta^2)^2+4t^2(W^2+\Delta^2)} .
\]

The leading formula sets \(W=U\) and drops the second term of the denominator. Dropping a positive term raises the result. So does lowering \(W\), because \(f(W)=W/(W^2-\Delta^2)^2\) decreases for \(W>\Delta\):

\[
\frac{f'}{f}=\frac1W-\frac{4W}{W^2-\Delta^2}=-\frac{3W^2+\Delta^2}{W(W^2-\Delta^2)}<0 .
\]

The leading formula is therefore an overestimate for \(0<\Delta<U\). To find its size, put \(W=U+J+O(t^4)\). The shift of \(W\) changes \(f\) by the relative amount

\[
J\,\frac{f'}{f}\bigg|_{W=U}=-\frac{4t^2(3U^2+\Delta^2)}{(U^2-\Delta^2)^2},
\]

and the norm contributes \(-4t^2(U^2+\Delta^2)/(U^2-\Delta^2)^2\). Their sum gives

\[
\delta n=\frac{16t^2U\Delta}{(U^2-\Delta^2)^2}\left[1-\frac{8t^2(2U^2+\Delta^2)}{(U^2-\Delta^2)^2}+O(t^4)\right].
\]

### (e) What replaces the leading formula when \(\Delta\) approaches \(U\)?

**Answer.** Let \(\varepsilon=U-\Delta\), with \(t\) and \(\varepsilon\) both much smaller than \(U\). The state \(|D_1\rangle\) lies near \(2U\) and can be dropped. The remaining matrix, in the basis \(|s\rangle,|D_2\rangle\), is

\[
\begin{pmatrix}0&-\sqrt2\,t\\-\sqrt2\,t&\varepsilon\end{pmatrix},\qquad E=\tfrac12\left(\varepsilon-\sqrt{\varepsilon^2+8t^2}\right).
\]

The weight of \(|D_2\rangle\) is \(\partial E/\partial\varepsilon\), and each unit of it contributes 2 to the imbalance:

\[
\delta n\simeq2\,\frac{\partial E}{\partial\varepsilon}=1-\frac{\varepsilon}{\sqrt{\varepsilon^2+8t^2}} .
\]

At \(\varepsilon=0\) this is 1, whereas the leading formula diverges. For \(\varepsilon\gg t\) it becomes \(4t^2/\varepsilon^2\), which is the limit of (b) for \(\Delta\) near \(U\).

### (f) Evaluate the results for a GaAs double quantum dot with \(t=0.05\) meV, \(U=3\) meV, \(\Delta=1\) meV and \(d=150\) nm. Which neglected effects matter at 0.1 K?

**Answer.** The leading imbalance is

\[
\delta n=\frac{16(0.05)^2(3)(1)}{(9-1)^2}=\frac{0.12}{64}=1.875\times10^{-3}.
\]

Diagonalizing the two-electron Hamiltonian gives \(1.864\times10^{-3}\). The formula is 0.59% above this value, in line with the correction in (d). The splitting is \(J=4(0.05)^2(3)/8\) meV \(=3.75\) µeV. Charge transfer between the dots gives the singlet a dipole of magnitude \(e\,d\,\delta n/2=0.14\,e\,\)nm, or \(2.3\times10^{-29}\) C m. This is not the total dipole of a real device, because a bias field also displaces each electron inside its own dot. In a harmonic dot with level spacing \(\hbar\omega_0=1\) meV and effective mass \(m=0.067\,m_e\), a uniform field \(\Delta/(ed)\) shifts each electron by \(\Delta/(d\,m\omega_0^2)=7.6\) nm, which gives about \(15\,e\,\)nm for two electrons. To the extent that this larger part is the same in the singlet and the triplets, it drops out of their difference.

With \(t\) and \(U\) held fixed, raising the bias shows the breakdown. At \(\Delta=2.5\) meV the formula gives 0.040 and diagonalization 0.037. At 2.9 meV they give 1.00 and 0.42. There \(\varepsilon=0.1\) meV is comparable with \(\sqrt2\,t\), and the result of (e), \(1-0.1/\sqrt{0.01+0.02}=0.42\), applies instead.

**The real device.** The inputs are rough values for gate-defined GaAs dots, not data for one device. The assumption of one orbital per dot is a notable source of error. Suppose each dot has an excited orbital at \(\omega=1\) meV, reached with hopping \(t_x=t\). An electron can then hop from the ground orbital of one dot to the excited orbital of the other. The final state has norm \(t_x\) for the singlet and for each triplet, since both spin arrangements are now allowed. If exchange inside a dot is ignored, the energy costs are also equal, and every one of these states acquires the extra imbalance

\[
2t_x^2\left[\frac1{(U+\omega-\Delta)^2}-\frac1{(U+\omega+\Delta)^2}\right]=0.005\left(\frac19-\frac1{25}\right)=3.6\times10^{-4}.
\]

This is 19% of the leading singlet value, and the triplets are no longer free of imbalance. Diagonalization with these orbitals gives \(2.23\times10^{-3}\) for the singlet and \(3.6\times10^{-4}\) for the triplets. Their difference, \(1.88\times10^{-3}\), stays close to the result of (b). The choice \(t_x=t\) is a low one. For harmonic dots of radius \(l=34\) nm, the overlap of a ground orbital with the excited orbital of the other dot that points along the axis is \(d/(\sqrt2\,l)\approx3.1\) times the overlap of the two ground orbitals. The extra imbalance grows as \(t_x^2\). For \(t_x=3.1t\) it is about \(3.5\times10^{-3}\), nearly twice the leading singlet value. Exchange inside a dot lowers the energy cost for the triplets relative to the singlet. The extra terms then no longer cancel. If \(U\) is kept as the net energy cost of the lowest doubly occupied singlet at \(\Delta=0\), the difference becomes smaller: an exchange integral of 0.3 meV inside each dot, with equal repulsion within and between its orbitals, gives \(1.7\times10^{-3}\) for \(t_x=t\) and \(4\times10^{-4}\) for \(t_x=3.1t\). A harmonic GaAs dot with \(\hbar\omega_0=1\) meV is also strongly correlated. Two electrons in it cost a repulsion of 2.5 meV, and their triplet lies only 0.3 meV above the singlet. The values above are therefore those of the model, and a device can differ from them by a factor of several.

**Temperature.** At 0.1 K, \(k_BT=8.6\) µeV exceeds \(J\). In the one-orbital model at zero magnetic field, three triplets compete with one singlet, so the equilibrium singlet population is

\[
\frac{1}{1+3e^{-J/k_BT}}=0.34 .
\]

The mean imbalance in this model falls to \(6.3\times10^{-4}\). The excited orbitals considered above, with \(t_x=t\) and equal energy costs for singlet and triplets, would add about \(3.6\times10^{-4}\) to it, a larger relative change than for the prepared singlet. The value in (b) therefore describes a dot pair prepared in the singlet, not one in equilibrium at this temperature.

**Coulomb terms between the dots.** A repulsion \(V\) raises the energy of \(|s\rangle\) but not of \(|D_i\rangle\), so \(U\) means the on-site repulsion minus \(V\). Point charges in a medium of permittivity 12.9 give \(V=0.74\) meV. Using the on-site value of 3.74 meV in place of the net \(U\) would reduce the calculated \(\delta n\) to \(8.8\times10^{-4}\).

Direct exchange \(K\) raises the singlet and lowers the triplets by \(K\), so the splitting becomes about \(J-2K\). A rough estimate from overlapping Gaussian orbitals is \(K=0.19\) µeV, which reduces the splitting to 3.4 µeV. The imbalance changes by a fraction of only \(1.6\times10^{-4}\): a level shift that does not depend on \(\Delta\) drops out of the derivative in (c), leaving the small change in the energy costs and mixing. This value of \(K\) is not matched to \(t=0.05\) meV. Two harmonic wells with \(\hbar\omega_0=1\) meV joined at the midpoint give \(t\approx0.009\) meV at \(d=150\) nm. They reach \(t=0.05\) meV near \(d=117\) nm, where the same estimate gives \(K\approx10\) µeV, more than \(J\). Then \(J-2K\) would be negative, although two electrons at zero field have a singlet ground state, so direct exchange cannot be added alone: correlated hopping and correlation inside the dots must be kept with it.

**Fields.** A 5 mT difference in nuclear field between the dots corresponds to a Zeeman difference \(h=0.13\) µeV. It couples the singlet to the \(S_z=0\) triplet with matrix element \(h/2\). In the lowest eigenstate the admixed weight \((h/2J)^2\) is \(2.9\times10^{-4}\), and the imbalance of that state falls by about the same fraction. A singlet prepared without the field difference and then left to evolve under it loses twice this fraction on average over time. The bias field \(\Delta/(ed)\) is \(6.7\times10^{-5}\) MV/cm, far below a rough breakdown field of 0.4 MV/cm. Spin–orbit coupling and exchange of electrons with the leads are not included in these estimates. The remaining values are listed in the numerical output.

## Numbers as computed

```
INPUTS (GaAs double dot, rough typical values)
t = 0.05 meV, net U = 3.0 meV, bias = 1.0 meV
dot distance = 150.0 nm, temperature = 0.1 K
permittivity = 12.9, mass = 0.067 m_e, |g| = 0.44
orbital level = 1.0 meV, its hopping = 0.05 meV
nuclear field difference = 5.0 mT
MAIN RESULTS
amplitude on site 1 (formula) = 0.01768
amplitude on site 2 (formula) = 0.03536
doublon weight 1, formula = 3.1250e-04
doublon weight 1, full    = 3.1143e-04
doublon weight 2, formula = 1.2500e-03
doublon weight 2, full    = 1.2434e-03
J, formula = 3.7500 ueV
J, full    = 3.7442 ueV
imbalance, formula = 1.875000e-03
imbalance, full    = 1.863932e-03
overestimate by formula = 0.594 %
next-order relative correction = 0.594 %
dipole, formula = 0.1406 e nm
dipole, formula = 2.253e-29 C m
SCAN OF BIAS: bias (meV), formula, full
0.5  7.83673e-04  7.79954e-04
1.0  1.87500e-03  1.86393e-03
2.0  9.60000e-03  9.43414e-03
2.5  3.96694e-02  3.72914e-02
2.9  9.99713e-01  4.19151e-01
NEGLECTED EFFECTS
interdot repulsion V = 0.744 meV, on-site U0 = 3.744 meV
imbalance if U0 replaced net U = 8.836e-04
orbital: extra imbalance, formula = 3.556e-04
orbital: extra / leading = 19.0 %
orbital: singlet imbalance, full = 2.2345e-03
orbital: triplet imbalance, full = 3.5652e-04
orbital: difference, full = 1.8780e-03
kT = 8.617 ueV
equilibrium singlet population = 0.3400
equilibrium imbalance, full = 6.3339e-04
Zeeman difference = 0.1273 ueV
triplet admixture, formula = 2.88e-04
relative loss of imbalance, full = 2.90e-04
dot radius = 33.7 nm, overlap = 7.11e-03
direct exchange K = 0.189 ueV
splitting with K, full = 3.365 ueV
relative change of imbalance by K = 1.6e-04
bias field = 6.67e-05 MV/cm
rough breakdown field = 0.4 MV/cm
```
